# The sign of the size shift of a small-sphere plasmon

Anyone who models the optical absorption of a metal sphere a few nanometres across, or smaller, has to decide what to add to the local dielectric function. The cheapest addition is hard-wall hydrodynamics, which moves the dipole resonance up in frequency as the sphere shrinks. For silver this is the direction seen in experiment, and for sodium it is the wrong one. The choice therefore cannot rest on whether the model once gave the right trend. It has to rest on where the oscillating charge sits relative to the edge of the positive background and, in a noble metal, relative to the edge of the polarizable d shells. The first of these positions can be studied in a jellium sphere, whose dipole obeys an exact equation of motion.

Hartree atomic units are used ($\hbar=m=e=1$, Gaussian fields), with time dependence $e^{-i\omega t}$. The sphere is neutral, free in vacuum and much smaller than the wavelength. The positive background has density $\bar n=3/(4\pi r_s^3)$ and radius $R=r_sN^{1/3}$ for $N$ electrons, and $x=r-R$ points outward. The bulk plasma frequency obeys $\omega_p^2=4\pi\bar n$, and the classical dipole frequency obeys $\omega_s^2=\omega_p^2/3=r_s^{-3}$.

## The 1/R correction

Compare the true fields with a step model, a local $\varepsilon(\omega)$ for $x<0$ and vacuum for $x>0$. The two differ only in a surface layer thin compared with $R$, so the layer can be replaced by modified matching conditions on the inner and outer fields extrapolated to $x=0$. Let $[\,\cdot\,]$ mean outer minus inner.

Since $E_x=-\partial_x\phi$, the extrapolated potentials differ by $[\phi]=-\int(E_x-E_x^{\rm step})\,dx$. Integrate by parts and use Gauss's law in the layer, $\partial_xE_x=4\pi\rho$, with $\rho$ the total induced charge. The step model has its charge at $x=0$ and contributes nothing to the first moment, so
$$[\phi]=4\pi\!\int\! x\rho\,dx=d_\perp[E_x],\qquad d_\perp=\frac{\int x\rho\,dx}{\int\rho\,dx},$$
because $[E_x]=4\pi\int\rho\,dx$. The length $d_\perp$ is the centroid of the induced charge.

The second condition comes from $\nabla\cdot\mathbf D=0$. Integrating it across the layer and subtracting the same equation for the step fields gives $[D_x]=-\nabla_s\cdot\int(\mathbf D_\parallel-\mathbf D_\parallel^{\rm step})\,dx$, with $\nabla_s$ the surface divergence. The tangential field is constant through the layer to leading order, so the integral is proportional to it, and $d_\parallel$ is defined by setting the integral equal to $d_\parallel(\varepsilon-1)\mathbf E_\parallel$. It is the thickness of extra bulk material that would carry the excess tangential polarization. If the layer is itself local, $D_x$ is constant through it, $E_x=D_x/\varepsilon(x)$, and the two definitions become
$$d_\perp=\frac{\int[\varepsilon(x)^{-1}-\varepsilon_{\rm step}^{-1}]\,dx}{\varepsilon^{-1}-1},\qquad d_\parallel=\frac{\int[\varepsilon(x)-\varepsilon_{\rm step}]\,dx}{\varepsilon-1}.$$
Moving the step outward by $s$ lowers both by $s$. Only $d_\perp-d_\parallel$ is independent of where one draws the surface.

For the sphere in a field $E_0\hat z$, take $\phi=-Ar\cos\theta$ inside and $\phi=(-E_0r+p/r^2)\cos\theta$ outside. At $r=R$ the radial fields are $A\cos\theta$ and $(E_0+2p/R^3)\cos\theta$. The tangential field is $E_\theta=-A\sin\theta$, with surface divergence $(R\sin\theta)^{-1}\partial_\theta(-A\sin^2\theta)=-2A\cos\theta/R$. In the terms already of order $d$ one may put $[E_r]=(\varepsilon-1)A\cos\theta$. The two conditions read
$$-E_0R+\frac{p}{R^2}+AR=d_\perp(\varepsilon-1)A,\qquad E_0+\frac{2p}{R^3}-\varepsilon A=\frac{2d_\parallel}{R}(\varepsilon-1)A .$$
The first gives $p/R^3=E_0-A[1-(\varepsilon-1)d_\perp/R]$. Inserting this in the second gives $3E_0=A\mathcal D$ with $\mathcal D=\varepsilon+2-2(\varepsilon-1)(d_\perp-d_\parallel)/R$. Then $p/(R^3E_0)=[\mathcal D-3+3(\varepsilon-1)d_\perp/R]/\mathcal D$, and collecting the numerator,
$$\alpha=\frac{p}{E_0}=R^3\,\frac{(\varepsilon-1)\,[1+(d_\perp+2d_\parallel)/R]}{\varepsilon+2-2(\varepsilon-1)(d_\perp-d_\parallel)/R}.\tag{1}$$

For neutral jellium $d_\parallel=0$. A uniform tangential field acts on electrons in a background that is invariant along the surface, and the forces between electrons cancel in the total, so the integrated tangential polarization is $-E_\parallel\int n_0\,dx/\omega^2$, with $n_0$ the ground-state density. Neutrality makes $\int n_0\,dx$ equal to its step value, and the excess vanishes. With $\varepsilon=1-\omega_p^2/\omega^2$ the pole of (1) satisfies $3-\omega_p^2/\omega^2=-2(\omega_p^2/\omega^2)d_\perp/R$, that is
$$\omega^2=\omega_s^2\left(1-\frac{2d_\perp}{R}\right),\qquad \omega\simeq\omega_s\left(1-\frac{d_\perp(\omega_s)}{R}\right).\tag{2}$$
A centroid outside the edge gives a redshift. In the static limit $\varepsilon\to\infty$, (1) gives $R^3(1+d_\perp/R)/(1-2d_\perp/R)\simeq(R+d_\perp)^3$, a conducting sphere that ends at the centroid. At finite frequency $d_\perp$ is complex in a real metal, because the surface field creates electron–hole pairs. Its real part shifts the line and its imaginary part broadens it.

## Hard-wall hydrodynamics

Let $\delta n$ be the induced electron density, $\mathbf j$ the number current and $v$ the potential energy that $\delta n$ produces for an electron, so $\nabla^2v=-4\pi\delta n$. The model takes $n_0=\bar n$ up to $R$ and
$$\partial_t\delta n+\nabla\cdot\mathbf j=0,\qquad\partial_t\mathbf j=-\beta^2\nabla\delta n-\bar n\nabla v,\qquad j_r(R)=0,$$
with $\beta^2=3v_F^2/5$ and $v_F=(9\pi/4)^{1/3}/r_s$. The divergence of the second equation, with the first, gives $\omega^2\delta n=-\beta^2\nabla^2\delta n+\omega_p^2\delta n$, so $\nabla^2\delta n=\kappa^2\delta n$ with $\kappa=\sqrt{\omega_p^2-\omega^2}/\beta$. At a flat surface $\delta n\propto e^{\kappa x}$ for $x<0$ and the centroid is $d_\perp=-1/\kappa$. It is negative whatever the metal, because the model allows no charge outside.

The sphere is solvable exactly. Take $\delta n=C\,i_1(\kappa r)\cos\theta$, with $i_1(y)=\cosh y/y-\sinh y/y^2$ the regular solution. Poisson's equation gives $v=[Ar-4\pi C\,i_1/\kappa^2]\cos\theta$ inside. The wall condition $\beta^2\partial_r\delta n+\bar n\,\partial_rv=0$ gives $\bar nA=C\,i_1'(\omega_p^2-\beta^2\kappa^2)/\kappa=C\,i_1'\omega^2/\kappa$. Outside, $v\propto r^{-2}$, so continuity of $v$ and $v'$ requires $Rv'+2v=0$, or $3AR=4\pi C(\kappa R\,i_1'+2i_1)/\kappa^2$. Multiplying by $\bar n$, inserting $\bar nA$ and dividing by $CR\,i_1'/\kappa$,
$$3\omega^2=\omega_p^2\left[1+\frac{2\,i_1(\kappa R)}{\kappa R\,i_1'(\kappa R)}\right].\tag{3}$$
For large $\kappa R$, $i_1/i_1'\to1$ and $\omega^2=\omega_s^2(1+2/\kappa R)$, which is (2) with $d_\perp=-1/\kappa$.

Take $r_s=3.93$ bohr as a chosen input, roughly sodium. Then $\omega_p=0.22232$ Ha, $\omega_s=0.12835$ Ha (3.493 eV), $\beta=0.3783$, and $d_\perp=-0.3783/(0.22232\sqrt{2/3})=-2.084$ bohr. The slope $R\,\delta\omega/\omega_s$ extrapolated from roots of (3) at large $R$ is 2.0837 bohr, against 2.0839. For $N=138$, $R=20.309$ bohr and (2) gives $1+2.0839/20.309=1.1026$, while the exact root is 1.1145. For $N=20$ the two are 1.1953 and 1.2436. The sign is secure, but at these sizes the $1/R$ term understates the shift by a tenth to a fifth.

## The exact equation for the dipole

The sign of $d_\perp$ can be traced to a force. Let $Z=\int z\,\delta n\,d^3r$, and let a field $E\hat z$ add the energy $Ez$ per electron. In the interacting system the forces between electrons cancel pairwise, so Ehrenfest's theorem gives $\ddot Z=-\int n\,\partial_zV\,d^3r-NE$, with $V$ the potential energy from the background. The time-dependent local-density approximation (TDLDA) keeps this property: the Hartree self-force vanishes by antisymmetry, and $n\nabla v_{xc}(n)=\nabla(nv_{xc}-e_{xc})$, with $e_{xc}$ the energy per volume and $v_{xc}=de_{xc}/dn$, integrates to zero. The spherical $n_0$ feels no net force, which leaves $\delta n=n_1(r)\cos\theta$. With $\partial_zV=V'\cos\theta$ and $\int\cos^2\theta\,d\Omega=4\pi/3$,
$$Z=\frac{4\pi}{3}\int r^3n_1\,dr,\qquad\int\delta n\,\partial_zV\,d^3r=\frac{4\pi}{3}\int r^2n_1V'\,dr .$$
Gauss's law gives $V'$ as the enclosed background charge over $r^2$: $V'=\omega_s^2r$ inside and $N/r^2=\omega_s^2R^3/r^2$ outside. Writing the outer form as $\omega_s^2[r-(r-R^3/r^2)]$,
$$-\omega^2Z=-\omega_s^2Z\,[1-f(R)]-NE,\qquad f(\varrho)=\frac{\int_\varrho^\infty n_1(r^3-\varrho^3)\,dr}{\int_0^\infty n_1r^3\,dr}.\tag{4}$$
Every free mode with $Z\neq0$ therefore has $\omega^2=\omega_s^2[1-f(R)]$. Inside the background the restoring force is harmonic with frequency $\omega_s$, and the shape of $n_1$ there is irrelevant. Outside, the force falls as $r^{-2}$ where a harmonic one would keep rising, so charge that has left the background is pulled back too weakly. For a thin layer $r^3-R^3\simeq3R^2x$ and $\int n_1r^3dr\simeq R^3\int n_1dx$, so $f(R)\simeq3d_>/R$, where $d_>=\int_0^\infty x\,n_1dx/\int n_1dx$ is the first moment of the outside charge alone.

The hydrodynamic model has $f(R)=0$, but it has a force that jellium lacks. The wall condition makes $\dot Z=\int j_z\,d^3r$. Integrating the momentum equation over the sphere turns each gradient into a surface term. The pressure gives $\beta^2(4\pi/3)R^2n_1(R)$. The field gives $\bar n(4\pi/3)R^2v_1(R)$, where $v=v_1\cos\theta$ and $v_1(R)=Z/R^2$ is the exterior dipole potential, so this term is $\omega_s^2Z$. Hence
$$\omega^2=\omega_s^2+\frac{\beta^2R^2n_1(R)}{\int n_1r^3dr}.\tag{5}$$
The blueshift is the push of the wall on the compressed fluid. For $N=20$ the wall term is $0.5466\,\omega_s^2$, and $\sqrt{1.5466}=1.2436$ is the root of (3). The factor $\beta^2$ in (5) does not mean that pressure by itself stiffens the mode. Equation (4) holds for any amount of Fermi pressure, since pressure is an internal force. It enters the force balance as a term of its own only through a wall that it can push against. Without a wall it acts only indirectly, by shaping the charge beyond $R$ and so the value of $f(R)$.

The same balance fixes $d_\perp$ at any frequency below $\omega_p$. Take a thick slab of half-width $L$ in a normal field, with induced electron numbers $\pm\sigma$ per area at its two faces. Measured from the centre, the dipole is $X=2\sigma(L+d_\perp)$, and $V'$ equals $\omega_p^2$ times the coordinate inside and is constant outside. The force balance, with a wall term kept as an option, is $-\omega^2X=-\omega_p^2(X-2\sigma d_>)-2L\bar nE-2\beta^2\delta n(0)$. In the interior the current is $\dot\sigma$ and the sheets give $v'=4\pi\sigma$, so $-\omega^2\sigma=-\bar nE-\omega_p^2\sigma$. Subtracting $2L$ times this equation removes all terms in $L$:
$$(\omega_p^2-\omega^2)\,d_\perp=\omega_p^2\,d_>-\beta^2\delta n(0)/\sigma.\tag{6}$$
With a wall, $d_>=0$ and $\delta n(0)=\kappa\sigma$, so $d_\perp=-\beta^2\kappa/\beta^2\kappa^2=-1/\kappa$. Without one, $d_\perp(0)=d_>(0)$ and $d_\perp(\omega_s)=\tfrac32d_>$, so $2d_\perp/R=3d_>/R$ and (2) agrees with (4). The centroid of all the charge is set by the part outside, amplified by $\omega_p^2/(\omega_p^2-\omega^2)$.

Without a wall, equation (6) makes $d_\perp$ positive when the first moment of the outside charge has the sign of the total charge, which is not guaranteed mode by mode. A statement without that condition follows from moments. Write $\alpha(\omega)=-Z/E=\sum_If_I/(\omega_I^2-\omega^2)$ with $f_I\ge0$, whose expansion at large $\omega$ is $-\sum f_I/\omega^2-\sum f_I\omega_I^2/\omega^4$. At large $\omega$ the external force dominates, $\partial_t\mathbf j=-n_0E\hat z$, and continuity gives $\delta n=-(E/\omega^2)\partial_zn_0$. Then, by parts and by spherical symmetry, $\int\delta n\,\partial_zV=(E/\omega^2)\tfrac13\int n_0\nabla^2V=(E/\omega^2)\,\omega_s^2(N-\Delta N)$, because $\nabla^2V=4\pi\bar n$ inside and zero outside. Here $\Delta N$ is the number of ground-state electrons beyond $R$. The equation of motion gives $Z=NE/\omega^2+E\omega_s^2(N-\Delta N)/\omega^4$, and comparing terms,
$$\sum_If_I=N,\qquad E_3^2\equiv\frac{\sum f_I\omega_I^2}{\sum f_I}=\omega_s^2\left(1-\frac{\Delta N}{N}\right).\tag{7}$$
By the Cauchy–Schwarz inequality the strength-weighted mean frequency cannot exceed $E_3$, and neither can $E_1=\sqrt{N/\alpha(0)}$, since $(\sum f_I)^2\le\sum f_I\omega_I^2\sum f_I\omega_I^{-2}$. Electrons bound by a finite barrier always have $\Delta N>0$, so the mean absorption of a jellium sphere lies below $\omega_s$. At $\omega=0$, (4) and $N/\omega_s^2=R^3$ give $\alpha(0)=R^3/(1-f)$, with $f$ from the static density.

## The sodium sphere in TDLDA

For closed shells the problem is radial. The orbitals are $u(r)Y_{lm}/r$, from a self-consistent LDA ground state with VWN correlation. A perturbation $v_1\cos\theta$ couples an occupied shell $(i,l)$ to an empty one $(a,l'=l\pm1)$ at energy difference $\Delta_\nu$, with $\nu$ labelling the pair. First-order perturbation theory gives each orbital pair the factor $2\Delta_\nu/(\omega^2-\Delta_\nu^2)$, and spin gives another 2. The sum over $m$ of the angular factors is $C\cos\theta$ by rotational symmetry. Multiplying by $\cos\theta$ and integrating gives $4\pi C/3=\sum_m|\langle l'm|\cos\theta|lm\rangle|^2$. With $l_<$ and $l_>$ the smaller and larger of the two, the terms are $(l_>^2-m^2)/[(2l_<+1)(2l_<+3)]$, and $\sum m^2=l_<l_>(2l_<+1)/3$ makes the sum $l_>/3$. So $C=l_>/4\pi$, and with $q_\nu=\sqrt{l_>/4\pi}\,u_iu_a$,
$$r^2n_1=\sum_\nu q_\nu x_\nu,\qquad(\omega^2-\Delta_\nu^2)\,x_\nu=4\Delta_\nu\!\int\! q_\nu v_1\,dr .$$
The potential is the external one plus $\int w(r,r')n_1r'^2dr'+f_{xc}n_1$, where $f_{xc}=dv_{xc}/dn$ and $w=(4\pi/3)\,r_</r_>^2$ is the $l=1$ part of $1/|\mathbf r-\mathbf r'|$. Substituting $x_\nu=\sqrt{\Delta_\nu}\,y_\nu$ makes the problem symmetric: the $\omega_I^2$ are the eigenvalues of $\Delta_\nu^2\delta_{\nu\mu}+4\sqrt{\Delta_\nu}K_{\nu\mu}\sqrt{\Delta_\mu}$, with $K_{\nu\mu}=\iint q_\nu wq_\mu+\int q_\nu f_{xc}q_\mu/r^2$.

A small cluster has many modes near $\omega_s$, so two measures of the resonance are used. The mode relation is linear in $n_1$. Multiply it for mode $I$ by $B_I$, the coupling of that mode to the external potential, and sum over modes between 0.65 and 1.45 times the classical frequency. The mean square frequency with weights $Z_IB_I$ then obeys (4) with the summed density. Its root is called the mean below. The second measure is the peak of the absorption broadened by 0.005 Ha. Levels above the ionization threshold are made discrete by a wall at $R+16$ bohr. The mean hardly depends on this wall, but the peak can: for $N=20$, moving the wall out by a few bohr can shift it from 0.774 to 0.868. All frequencies in the table are in units of $\omega_s$.

| $N$ | hard wall | $E_3$ | $E_1$ | mean | peak |
|---|---|---|---|---|---|
| 20 | 1.244 | 0.923 | 0.854 | 0.900 | 0.774 |
| 58 | 1.159 | 0.949 | 0.904 | 0.927 | 0.830 |
| 138 | 1.115 | 0.960 | 0.919 | 0.946 | 0.892 |

For $N=138$ the spilled charge is 10.755 electrons, and (7) gives $\sqrt{1-10.755/138}=0.9602$ against 0.9604 from the spectrum. The window density has $f(R)=0.1051$, and $\sqrt{1-0.1051}=0.9460$ against the mean 0.9459 (3.304 eV). The thin-layer relations turn this into the lengths $d_>\simeq Rf/3=0.711$ bohr and $d_\perp\simeq Rf/2=1.067$ bohr. The last quantity is 1.014, 1.068 and 1.067 bohr for the three sizes, nearly constant, as a $1/R$ law requires. Its value depends on the frequency window, however: it is about 0.85 bohr for a window of 0.5 to 1.6 and 1.2 to 1.3 bohr for 0.7 to 1.3. The static polarizability, 9927.9 bohr$^3$, gives $\alpha^{1/3}-R=1.184$ bohr. The centroid of the static density, computed separately as $\int r^3n_1/\int r^2n_1-R$, is 1.230 bohr. For $N=58$ the pair is 1.062 and 1.182, and for $N=20$ it is 1.185 and 1.002.

Two results are less tidy. The same direct centroid taken from the resonant density is 0.452, 0.813 and 0.473 bohr in the window used here: positive, but irregular and well below $Rf/2$. It depends strongly on the window, and other choices give values from 0.2 bohr or less to about 1 bohr. Reading $Rf/2$ as a centroid rests on (6), which assumes a flat surface, a thin layer and a neutral interior. Any induced charge deep in the cluster would enter the centroid with a long lever arm but not the numerator of $f$. The calculation does not resolve how much of the gap comes from that, from curvature or from the choice of window. Relation (4) for $f$ is exact at any size, while the identification of $Rf/2$ with the centroid is not confirmed at these sizes. Second, the peak lies well below the mean, because strength is spread to the high side of the main line. The peak for $N=138$ would need $d_\perp=20.309\times(1-0.892)\approx2.2$ bohr in (2). A value of $d_\perp$ fitted to a cluster spectrum depends on which measure was fitted. For $N=20$ the peak in the box used here is at $0.774\times3.493=2.70$ eV, but this number depends on the wall of the box. With outgoing waves in place of the wall, the spectrum at the same broadening has two maxima of nearly equal height, at 0.76 and 0.84 $\omega_s$, or about 2.7 and 2.9 eV. Measured resonances of sodium clusters of that size lie at roughly 2.5 eV, so structureless jellium gives the sign and much of the shift, and the rest lies in what this calculation leaves out or approximates, such as the ionic cores and the local form of exchange and correlation.

For jellium without a hard wall, charge beyond the background edge is pulled back too weakly, which gives sodium its redshift, whereas the blueshift of hard-wall hydrodynamics comes from the wall itself. It remains to find how the polarizable d shells of silver, ending inside that edge, can reverse the sign.
